# Hole density and net acceptor concentration under quadratic compensation: test program

```python
"""
Result under test: acceptors of concentration N are compensated by donor
charge D = N^2/N0. The net concentration N - D peaks at N0/2. The equilibrium
hole density p peaks at N = f*N0/2, where f < 1 is the ionised fraction of
the acceptors, and there p = D. For Boltzmann holes x = N/N0 at the peak
solves 2x^3 + 2kx - k = 0, with k = K/N0 and K = (NV/g) exp(-EA/kT).
NV: effective density of states of the valence band, g: degeneracy of the
neutral acceptor, EA: acceptor depth. Concentrations in cm^-3, energies in eV.
phi = (Fermi level - valence band edge)/kT.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

KB = sc.k / sc.e


def band_density(mass, temp):
    per_m3 = 2 * (2 * np.pi * mass * sc.m_e * sc.k * temp / sc.h**2)**1.5
    return per_m3 * 1e-6


T_STEP = 0.03
T_GRID = np.arange(0, 301) * T_STEP


def holes_fd(phi, nv):
    """Hole density from the Fermi-Dirac integral, band energy/kT = t^2."""
    integrand = T_GRID**2 / (1 + np.exp(T_GRID**2 + phi))
    return nv * 4 / np.sqrt(np.pi) * T_STEP * integrand.sum()


def ionised_fraction(phi, depth_kt, g):
    """Weights: ionised state 1, neutral states g*exp(depth_kt - phi)."""
    return 1 / (1 + g * np.exp(depth_kt - phi))


def solve_full(n_acc, n0, nv, depth_kt, g, power=2):
    """Neutrality with full statistics; returns p and ionised fraction."""
    donors = n0 * (n_acc / n0)**power

    def charge(phi):
        return (n_acc * ionised_fraction(phi, depth_kt, g)
                - donors - holes_fd(phi, nv)) / n_acc
    phi = brentq(charge, -30, 60, xtol=1e-13)
    return holes_fd(phi, nv), ionised_fraction(phi, depth_kt, g)


def find_peak(func):
    """Global maximum over x = N/N0 in (0,1): grid search, then refinement."""
    logs = np.linspace(np.log(1e-4), np.log(0.999), 300)
    vals = [func(np.exp(u)) for u in logs]
    i = int(np.argmax(vals))
    assert 0 < i < len(logs) - 1
    res = minimize_scalar(lambda u: -np.log(func(np.exp(u))),
                          bounds=(logs[i - 1], logs[i + 1]),
                          method="bounded", options={"xatol": 1e-10})
    return np.exp(res.x)


def cubic_root(k):
    return brentq(lambda x: 2 * x**3 + 2 * k * x - k, 0, 0.5, xtol=1e-15)


def holes_scaled(x, k):
    """p/N0 from the mass-action quadratic, in a cancellation-free form."""
    b = x * x + k
    c = k * x * (1 - x)
    return 2 * c / (b + np.sqrt(b * b + 4 * c))


# ---- worked example: round values, rough regime of Mg-doped GaN ----
N0, EA, G, MH, TEMP = 4e19, 0.22, 4, 1.5, 300.0
kT = KB * TEMP
NV = band_density(MH, TEMP)
K = NV / G * np.exp(-EA / kT)
k = K / N0
x_star = cubic_root(k)
n_star, p_star = x_star * N0, x_star**2 * N0
f_star = K / (K + p_star)

# net acceptor peak, by search
x_net = find_peak(lambda x: x - x * x)
assert abs(x_net - 0.5) < 1e-6

# full statistics and numerical search against the cubic;
# tolerance covers the degeneracy correction, of order p/(2.8 NV)
x_full = find_peak(lambda x: solve_full(x * N0, N0, NV, EA / kT, G)[0])
p_full, f_full = solve_full(x_full * N0, N0, NV, EA / kT, G)
assert abs(x_full / x_star - 1) < 5e-4
assert abs(p_full / p_star - 1) < 1e-3
assert abs(p_full / (x_full**2 * N0) - 1) < 1e-4
assert abs(x_full / (f_full / 2) - 1) < 1e-4
assert x_full < x_net

# onset of degeneracy: general relations hold, Boltzmann cubic is 5 % off
nv_d, depth_d = 1e18, 0.01 / kT
x_d = find_peak(lambda x: solve_full(x * N0, N0, nv_d, depth_d, G)[0])
p_d, f_d = solve_full(x_d * N0, N0, nv_d, depth_d, G)
x_d_cubic = cubic_root(nv_d / G * np.exp(-depth_d) / N0)
assert abs(p_d / (x_d**2 * N0) - 1) < 1e-4
assert abs(x_d / (f_d / 2) - 1) < 1e-4
assert abs(x_d / x_d_cubic - 1) > 0.01

# cubic compensation law D = N^3/N0^2: p = 2D at the hole peak
x_3 = find_peak(lambda x: solve_full(x * N0, N0, NV, EA / kT, G, 3)[0])
p_3 = solve_full(x_3 * N0, N0, NV, EA / kT, G, 3)[0]
ratio_3 = p_3 / (x_3**3 * N0)
assert abs(ratio_3 - 2) < 1e-3
assert x_3 < 1 / np.sqrt(3)

# one density, two dopings: roots fed back into the full neutrality solver
p_half = p_star / 2
f_half = K / (K + p_half)
root = np.sqrt(f_half**2 - 4 * p_half / N0)
n_low, n_high = N0 / 2 * (f_half - root), N0 / 2 * (f_half + root)
for n_test in (n_low, n_high):
    p_back = solve_full(n_test, N0, NV, EA / kT, G)[0]
    assert abs(p_back / p_half - 1) < 1e-3

# one maximum only, and the cubic locates it, over a wide range of k
x_grid = np.linspace(1e-4, 1 - 1e-4, 3000)
for k_test in (1e-6, 1e-4, 1e-2, 1.0, 100.0):
    signs = np.sign(np.diff(holes_scaled(x_grid, k_test)))
    assert signs[0] > 0 and signs[-1] < 0
    assert np.count_nonzero(np.diff(signs)) == 1
    x_num = find_peak(lambda x: holes_scaled(x, k_test))
    assert abs(x_num / cubic_root(k_test) - 1) < 1e-5

# limits of weak and of nearly complete ionisation
x_weak = find_peak(lambda x: holes_scaled(x, 1e-9))
assert abs(x_weak / (1e-9 / 2)**(1 / 3) - 1) < 2e-3
x_strong = find_peak(lambda x: holes_scaled(x, 100.0))
assert abs((0.5 - x_strong) * 8 * 100.0 - 1) < 0.02

# ---- neglected effect: level lowered by BETA*I^(1/3), I = p + D ----
BETA = 3e-8


def solve_lowered(n_acc, n0):
    donors = n_acc**2 / n0

    def residual(p):
        ion = p + donors
        k_ion = K * np.exp(BETA * ion**(1 / 3) / kT)
        return (p * ion / k_ion + ion - n_acc) / n_acc
    return brentq(residual, 0, n_acc - donors, xtol=1.0)


x_low = find_peak(lambda x: solve_lowered(x * N0, N0))
p_low = solve_lowered(x_low * N0, N0)
assert x_low < 0.5
p_low_net = solve_lowered(N0 / 2, N0)
criterion = BETA * (p_low_net + N0 / 4)**(1 / 3) / (3 * kT)
assert criterion < 1
n0_limit = 4 * (3 * kT / BETA)**3


def slope_at_net_peak(n0):
    up = solve_lowered(n0 / 2 * (1 + 1e-4), n0)
    down = solve_lowered(n0 / 2 * (1 - 1e-4), n0)
    return np.log(up / down) / 2e-4


assert slope_at_net_peak(0.95 * n0_limit) < 0
assert slope_at_net_peak(1.05 * n0_limit) > 0
N0_BIG = 2e20
x_big = find_peak(lambda x: solve_lowered(x * N0_BIG, N0_BIG))
p_big = solve_lowered(x_big * N0_BIG, N0_BIG)
depth_big = EA - BETA * (p_big + x_big**2 * N0_BIG)**(1 / 3)
assert x_big > 0.5 and depth_big > 0

# ---- other neglected effects ----
x_nv2 = cubic_root(2 * k)
T_HOT = 400.0
k_hot = band_density(MH, T_HOT) / G * np.exp(-EA / (KB * T_HOT)) / N0
x_hot = cubic_root(k_hot)
assert x_star < x_hot < 0.5
GAP, ME, DONOR_LEVEL = 3.4, 0.2, 1.0
electrons = band_density(ME, TEMP) * NV * np.exp(-GAP / kT) / p_star
fermi = kT * np.log(NV / p_star)
neutral_donors = 1 / (1 + 0.5 * np.exp((DONOR_LEVEL - fermi) / kT))
assert electrons < 1e-6 * p_star and neutral_donors < 1e-6
p_net = holes_scaled(0.5, k) * N0

print(f"input N0 = {N0:.1e} cm^-3")
print(f"input acceptor depth = {EA:.2f} eV, degeneracy = {G}")
print(f"input hole mass = {MH:.1f} electron masses, T = {TEMP:.0f} K")
print(f"kT = {kT:.5f} eV")
print(f"valence band density of states NV = {NV:.3e} cm^-3")
print(f"mass-action constant K = {K:.3e} cm^-3")
print(f"k = K/N0 = {k:.3e}")
print(f"net acceptor peak: at N = {x_net*N0:.3e} cm^-3")
print(f"net acceptor peak value = {(x_net-x_net**2)*N0:.3e} cm^-3")
print(f"hole peak, cubic: x = {x_star:.5f}, N = {n_star:.3e} cm^-3")
print(f"hole peak value p = D = {p_star:.3e} cm^-3")
print(f"ionised fraction at hole peak = {f_star:.5f}")
print(f"Fermi level above valence band = {fermi:.3f} eV")
print(f"weak-ionisation estimate of x = {(k/2)**(1/3):.5f}")
print(f"ratio of the two peak dopings = {0.5/x_star:.2f}")
print(f"hole density at net peak = {p_net:.3e} cm^-3")
print(f"hole peak / hole density at net peak = {p_star/p_net:.2f}")
print(f"full statistics: x = {x_full:.5f}, p = {p_full:.3e} cm^-3")
print(f"degeneracy changes peak p by {100*(p_full/p_star-1):.3f} %")
print(f"half the peak density {p_half:.3e} cm^-3 occurs at")
print(f"  N = {n_low:.3e} and {n_high:.3e} cm^-3")
print(f"onset of degeneracy: NV = {nv_d:.1e} cm^-3, depth = {depth_d*kT:.2f} eV")
print(f"  x full = {x_d:.4f}, x cubic = {x_d_cubic:.4f}")
print(f"  p/D = {p_d/(x_d**2*N0):.5f}, 2x/f = {2*x_d/f_d:.5f}")
print(f"cubic compensation law: p/D at hole peak = {ratio_3:.4f}")
print(f"level lowering coefficient = {BETA:.1e} eV cm")
print(f"  hole peak moves to N = {x_low*N0:.3e} cm^-3")
print(f"  hole peak value = {p_low:.3e} cm^-3")
print(f"  ratio of the two peak dopings = {0.5/x_low:.2f}")
print(f"  criterion at net peak (must be < 1) = {criterion:.3f}")
print(f"  N0 above which p rises at net peak = {n0_limit:.2e} cm^-3")
print(f"reversed case N0 = {N0_BIG:.1e} cm^-3:")
print(f"  net peak at N = {N0_BIG/2:.2e} cm^-3")
print(f"  higher of two hole peaks at N = {x_big*N0_BIG:.2e} cm^-3")
print(f"  acceptor depth left there = {depth_big:.3f} eV")
print(f"NV doubled: hole peak at N = {x_nv2*N0:.3e} cm^-3")
print(f"at {T_HOT:.0f} K: hole peak at N = {x_hot*N0:.3e} cm^-3")
print(f"  hole peak value = {x_hot**2*N0:.3e} cm^-3")
print(f"gap = {GAP:.1f} eV, electron mass = {ME:.1f} electron masses")
print(f"  electron density at hole peak = {electrons:.0e} cm^-3")
print(f"donor level {DONOR_LEVEL:.1f} eV above valence band:")
print(f"  neutral donor fraction = {neutral_donors:.0e}")
print("done: every assertion held")
```

Running it gives:

```
input N0 = 4.0e+19 cm^-3
input acceptor depth = 0.22 eV, degeneracy = 4
input hole mass = 1.5 electron masses, T = 300 K
kT = 0.02585 eV
valence band density of states NV = 4.610e+19 cm^-3
mass-action constant K = 2.322e+15 cm^-3
k = K/N0 = 5.804e-05
net acceptor peak: at N = 2.000e+19 cm^-3
net acceptor peak value = 1.000e+19 cm^-3
hole peak, cubic: x = 0.03010, N = 1.204e+18 cm^-3
hole peak value p = D = 3.624e+16 cm^-3
ionised fraction at hole peak = 0.06020
Fermi level above valence band = 0.185 eV
weak-ionisation estimate of x = 0.03073
ratio of the two peak dopings = 16.61
hole density at net peak = 2.321e+15 cm^-3
hole peak / hole density at net peak = 15.62
full statistics: x = 0.03010, p = 3.624e+16 cm^-3
degeneracy changes peak p by -0.018 %
half the peak density 1.812e+16 cm^-3 occurs at
  N = 1.656e+17 and 4.377e+18 cm^-3
onset of degeneracy: NV = 1.0e+18 cm^-3, depth = 0.01 eV
  x full = 0.1115, x cubic = 0.1175
  p/D = 1.00000, 2x/f = 1.00000
cubic compensation law: p/D at hole peak = 2.0000
level lowering coefficient = 3.0e-08 eV cm
  hole peak moves to N = 1.822e+18 cm^-3
  hole peak value = 5.246e+16 cm^-3
  ratio of the two peak dopings = 10.98
  criterion at net peak (must be < 1) = 0.834
  N0 above which p rises at net peak = 6.91e+19 cm^-3
reversed case N0 = 2.0e+20 cm^-3:
  net peak at N = 1.00e+20 cm^-3
  higher of two hole peaks at N = 1.45e+20 cm^-3
  acceptor depth left there = 0.078 eV
NV doubled: hole peak at N = 1.509e+18 cm^-3
at 400 K: hole peak at N = 2.746e+18 cm^-3
  hole peak value = 1.885e+17 cm^-3
gap = 3.4 eV, electron mass = 0.2 electron masses
  electron density at hole peak = 2e-36 cm^-3
donor level 1.0 eV above valence band:
  neutral donor fraction = 4e-14
done: every assertion held
```
